# Why a 1 ms/4 ms capacitance-transient signal peaks at 2.16 ms: test program

```python
"""Two-gate capacitance transient spectroscopy of one deep level.
Result under test: S = A[exp(-t1/tau) - exp(-t2/tau)] with constant A has
one maximum, at tau = (t2 - t1)/ln(t2/t1); for 1 ms and 4 ms, 3/ln(4) ms.
t1, t2: sampling times; tau = 1/e: emission time constant; A: amplitude.
Example: EL2 donor in n-type GaAs, rough typical parameters, SI inside.
E: activation energy (eV); sigma: apparent capture cross-section;
W: depletion width; lam: edge layer in which the trap stays filled.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

q, k, h, hbar = sc.e, sc.k, sc.h, sc.hbar


def locate_max(func, low, high, points=2001):
    """Grid search followed by a bounded refinement."""
    grid = np.linspace(low, high, points)
    best = int(np.argmax([func(x) for x in grid]))
    assert 0 < best < points - 1
    found = minimize_scalar(lambda x: -func(x), method="bounded",
                            bounds=(grid[best - 1], grid[best + 1]),
                            options={"xatol": 1e-10})
    return found.x


def window(rate, ta, tb):
    """exp(-rate ta) - exp(-rate tb), free of cancellation."""
    return -np.exp(-rate * ta) * np.expm1(-rate * (tb - ta))


def tau_formula(ta, tb):
    return (tb - ta) / np.log(tb / ta)


# ---- the rate window itself
t1, t2 = 1e-3, 4e-3
tau_w = tau_formula(t1, t2)
rate_w = 1 / tau_w
for ta, tb in [(t1, t2), (1e-3, 1.1e-3), (2e-3, 50e-3)]:
    log_tau = locate_max(lambda u: window(np.exp(-u), ta, tb),
                         np.log(ta / 10), np.log(tb * 10))
    assert abs(np.exp(log_tau) / tau_formula(ta, tb) - 1) < 1e-5
    assert ta < np.exp(log_tau) < tb
tau_direct = np.exp(locate_max(lambda u: window(np.exp(-u), t1, t2),
                               np.log(1e-4), np.log(1e-1)))
tau_grid = np.geomspace(2e-5, 10, 4000)
slope_sign = np.sign(np.diff(np.exp(-t1 / tau_grid) - np.exp(-t2 / tau_grid)))
assert np.count_nonzero(np.diff(slope_sign)) == 1
ratio = t2 / t1
height = ratio ** (-1 / (ratio - 1)) * (1 - 1 / ratio)
assert abs(height - (np.exp(-t1 / tau_direct) - np.exp(-t2 / tau_direct))) < 1e-9
curvature = -rate_w**2 * t1 * t2
du = 1e-3
log_g = [np.log(window(rate_w * np.exp(s), t1, t2)) for s in (-du, 0, du)]
assert abs((log_g[0] - 2 * log_g[1] + log_g[2]) / du**2 - curvature) < 1e-5

# ---- rough parameters of the example
E, sigma = 0.82, 1e-13 * 1e-4
mass, eps = 0.067 * sc.m_e, 12.9 * sc.epsilon_0
ND, NT = 1e21, 2e19
barrier, bias, area = 0.90, 5.0, 1e-6
sigma_capture, v_drift, gate = 1e-15 * 1e-4, 1e5, 0.2e-3
gamma = 2 * np.sqrt(3) * (2 * np.pi) ** 1.5 * k**2 * mass / h**3


def band_density(T):
    return 2 * (2 * np.pi * mass * k * T / h**2) ** 1.5


def emission(T, depth=E, section=sigma):
    return section * gamma * T**2 * np.exp(-depth * q / (k * T))


# thermal prefactor from quadrature over band states and speeds
T_test = 400.0
dos_factor = (2 * mass * k * T_test / hbar**2) ** 1.5 / (2 * np.pi**2)
Nc_quad = dos_factor * quad(lambda u: np.sqrt(u) * np.exp(-u), 0, np.inf)[0]
v2_ratio = (quad(lambda s: s**4 * np.exp(-s * s), 0, np.inf)[0]
            / quad(lambda s: s**2 * np.exp(-s * s), 0, np.inf)[0])
v_quad = np.sqrt(v2_ratio * 2 * k * T_test / mass)
assert abs(Nc_quad * v_quad / (gamma * T_test**2) - 1) < 1e-6

# ---- temperature scan with constant amplitude
Tp = brentq(lambda T: emission(T) - rate_w, 250, 700)
T_scan = locate_max(lambda T: window(emission(T), t1, t2), 250, 700)
assert abs(T_scan - Tp) < 1e-4
E2, sigma2 = 0.35, 1e-15 * 1e-4
T_other = locate_max(lambda T: window(emission(T, E2, sigma2), t1, t2), 120, 500)
tau_other = 1 / emission(T_other, E2, sigma2)
assert abs(tau_other / tau_w - 1) < 1e-5 and abs(T_other - Tp) > 50
dlne_dT = (2 + E * q / (k * Tp)) / Tp
numeric_slope = np.log(emission(Tp + 0.01) / emission(Tp - 0.01)) / 0.02
assert abs(numeric_slope / dlne_dT - 1) < 1e-6
half = lambda T: window(emission(T), t1, t2) - height / 2
T_low, T_high = brentq(half, 250, Tp), brentq(half, Tp, 700)


# ---- junction and amplitude
def junction(T):
    """W, emitting zone x1..x2, and relative amplitude a.

    The edges take the true capture cross-section equal to sigma. With the
    smaller sigma_capture, x1 would lie near 200 nm, and the amplitude and
    its drift shift would be larger.
    """
    fermi = k * T / q * np.log(band_density(T) / ND)
    width = lambda volts: np.sqrt(2 * eps * volts / (q * ND))
    W, W0 = width(barrier - fermi + bias), width(barrier - fermi)
    lam = width(E - fermi)
    x1, x2 = W0 - lam, W - lam
    return W, x1, x2, NT * (x2**2 - x1**2) / (2 * ND * W**2)


W, x1, x2, a = junction(Tp)
lam = W - x2
C_inf = eps * area / W
amplitude = C_inf * a

# capacitance from integrated charge, traps frozen at filled fraction f
um = 1e-6


def solved_charge(volts, f):
    density = lambda x: ND - (NT * f if x1 / um < x < x2 / um else 0.0)

    def moment(weight, edge):
        cuts = [0, x1 / um, x2 / um, edge]
        return sum(quad(lambda x: weight(x) * density(x), lo, hi)[0]
                   for lo, hi in zip(cuts[:-1], cuts[1:]))
    edge = brentq(lambda w: q * um**2 / eps * moment(lambda x: x, w) - volts,
                  x2 / um * 1.001, 3 * W / um, xtol=1e-13)
    return q * um * moment(lambda x: 1.0, edge)


V_total = q * ND * W**2 / (2 * eps)
for f in (0.0, 0.5, 1.0):
    dV = 1e-3
    C_num = area * (solved_charge(V_total + dV, f)
                    - solved_charge(V_total - dV, f)) / (2 * dV)
    assert abs(C_num / (C_inf / np.sqrt(1 + 2 * a * f)) - 1) < 1e-6


# ---- drift of the amplitude with temperature
def amplitude_at(T):
    width, _, _, relative = junction(T)
    return eps * area / width * relative


dlnA_dT = np.log(amplitude_at(Tp + 0.5) / amplitude_at(Tp - 0.5))
shift_first = -dlnA_dT / (-curvature * dlne_dT)
T_drift = locate_max(lambda T: amplitude_at(T) * window(emission(T), t1, t2),
                     Tp - 40, Tp + 40)
shift_drift = np.log(1 / emission(T_drift) / tau_w)
assert abs(shift_first / shift_drift - 1) < 0.05  # second-order remainder


# ---- finite trap density and finite gates
# The density shift holds the zone edges fixed. In the diode x2 moves with
# the depletion edge as the traps empty, which reverses the sign.
def exact_signal(u):
    f1, f2 = np.exp(-t1 * np.exp(-u)), np.exp(-t2 * np.exp(-u))
    return 1 / np.sqrt(1 + 2 * a * f2) - 1 / np.sqrt(1 + 2 * a * f1)


def gated_signal(u):
    y = gate * np.exp(-u) / 2
    return window(np.exp(-u), t1, t2) * np.sinh(y) / y


span = (np.log(tau_w) - 1, np.log(tau_w) + 1)
shift_density = locate_max(exact_signal, *span) - np.log(tau_w)
shift_gate = locate_max(gated_signal, *span) - np.log(tau_w)
gate_mean = quad(lambda t: np.exp(-t / tau_w), t1 - gate / 2, t1 + gate / 2)[0] / gate
y_w = gate / (2 * tau_w)
assert abs(gate_mean - np.exp(-t1 / tau_w) * np.sinh(y_w) / y_w) < 1e-10


# ---- field-enhanced emission
# Coulomb well with the full lowering in every direction: an upper estimate
# of the Poole-Frenkel effect.
def lowering(field):
    return np.sqrt(q * field / (np.pi * eps))


F_max = q * ND * W / eps
saddle = minimize_scalar(lambda u: q / (4 * np.pi * eps * np.exp(u))
                         + F_max * np.exp(u), method="bounded",
                         bounds=(np.log(1e-10), np.log(1e-6)))
assert abs(saddle.fun / lowering(F_max) - 1) < 1e-6
nodes, weights = np.polynomial.legendre.leggauss(60)


def field_rates(T, depth):
    width = junction(T)[0]
    field = q * ND * (width - depth) / eps
    return emission(T) * np.exp(q * lowering(field) / (k * T))


def field_signal(T):
    x = x1 + (x2 - x1) * (nodes + 1) / 2
    return np.sum(weights * x * window(field_rates(T, x), t1, t2)) / np.sum(weights * x)


T_field = locate_max(field_signal, Tp - 80, Tp + 20)
tau_near, tau_far = 1 / field_rates(T_field, np.array([x1, x2]))
assert tau_near < tau_w < tau_far and T_field < Tp

# Tunnelling without lattice coupling; phonon-assisted tunnelling from a deep
# level such as EL2 can be much stronger.
tunnel = hbar**2 * q**2 * F_max**2 / (24 * mass * (k * Tp) ** 3)
wkb = lambda s: (s * q / (k * Tp) - 4 * np.sqrt(2 * mass) * (s * q) ** 1.5
                 / (3 * hbar * q * F_max))
assert abs(wkb(locate_max(wkb, 0, 0.1)) / tunnel - 1) < 1e-5

# ---- capture, leakage, degeneracy
v_th = np.sqrt(3 * k * Tp / mass)
capture_time = 1 / (sigma_capture * v_th * ND)
richardson = 4 * np.pi * q * mass * k**2 / h**3
leak = richardson * Tp**2 * np.exp(-barrier * q / (k * Tp))
recapture = sigma_capture * v_th * leak / (q * v_drift)

print(f"sampling times t1, t2: {t1*1e3:.1f}, {t2*1e3:.1f} ms")
print(f"ln(t2/t1): {np.log(ratio):.5f}")
print(f"tau at peak, formula: {tau_w*1e3:.4f} ms")
print(f"tau at peak, direct search: {tau_direct*1e3:.4f} ms")
print(f"emission rate at peak: {rate_w:.2f} 1/s")
print(f"exp(-t1/tau), exp(-t2/tau): {np.exp(-t1/tau_w):.4f}, {np.exp(-t2/tau_w):.4f}")
print(f"peak height S/A: {height:.4f}")
print(f"S/A at tau = 1, 2, 2.5, 4 ms: "
      + ", ".join(f"{window(1e3/x, t1, t2):.4f}" for x in (1, 2, 2.5, 4)))
print(f"curvature of ln S in ln e: {curvature:.4f}")
print("-- example: EL2 in n-GaAs, rough parameters --")
print(f"activation energy E: {E:.2f} eV")
print(f"apparent cross-section: {sigma*1e4:.1e} cm2")
print(f"effective mass: {mass/sc.m_e:.3f} m_e; permittivity: {eps/sc.epsilon_0:.1f}")
print(f"doping, trap density: {ND*1e-6:.1e}, {NT*1e-6:.1e} cm-3")
print(f"barrier, reverse bias: {barrier:.2f}, {bias:.1f} V; area: {area*1e6:.1f} mm2")
print(f"gamma: {gamma*1e-4:.3e} 1/(cm2 s K2)")
print(f"peak temperature: {Tp:.2f} K")
print(f"E/kT at peak: {E*q/(k*Tp):.2f}; d ln e/dT: {dlne_dT:.5f} 1/K")
print(f"half-height temperatures: {T_low:.1f}, {T_high:.1f} K")
print(f"full width at half height: {T_high-T_low:.1f} K")
print(f"second trap E: {E2:.2f} eV; cross-section: {sigma2*1e4:.1e} cm2")
print(f"second trap peak: {T_other:.2f} K, tau there {tau_other*1e3:.4f} ms")
print(f"depletion width W: {W*1e9:.0f} nm; edge layer: {lam*1e9:.0f} nm")
print(f"emitting zone x1 to x2, if true capture cross-section equals apparent: {x1*1e9:.0f} to {x2*1e9:.0f} nm")
print(f"capacitance: {C_inf*1e12:.2f} pF; A/C: {a:.5f}")
print(f"amplitude A: {amplitude*1e15:.1f} fF; peak S: {amplitude*height*1e15:.1f} fF")
print("-- neglected effects --")
print(f"amplitude drift d ln A/dT: {dlnA_dT:.3e} 1/K")
print(f"ln(tau) shift by drift, first order: {100*shift_first:.3f} %")
print(f"ln(tau) shift by drift, direct: {100*shift_drift:.3f} %")
print(f"peak temperature shift by drift: {T_drift-Tp:.3f} K")
print(f"ln(tau) shift by finite trap density, zone edges held fixed: {100*shift_density:.3f} %")
print(f"gate width: {gate*1e3:.1f} ms; ln(tau) shift: {100*shift_gate:.3f} %")
print(f"largest field: {F_max*1e-8:.4f} MV/cm")
print(f"Poole-Frenkel lowering there: {lowering(F_max):.4f} eV")
print(f"peak temperature with lowering: {T_field:.2f} K, shift {T_field-Tp:.2f} K")
print(f"zero-field tau at that peak: {1e3/emission(T_field):.2f} ms")
print(f"in-field tau at x1, x2: {tau_near*1e3:.2f}, {tau_far*1e3:.2f} ms")
print(f"peak S/A with lowering: {field_signal(T_field):.4f}")
print(f"tunnelling without lattice coupling, ln of rate gain at largest field: {tunnel:.4f}")
print(f"capture cross-section: {sigma_capture*1e4:.1e} cm2")
print(f"capture time in filling pulse, neutral region: {capture_time*1e9:.1f} ns")
print(f"leakage: {leak*1e-4:.2e} A/cm2; drift speed: {v_drift*100:.1e} cm/s")
print(f"recapture rate from leakage: {recapture:.2e} 1/s")
print(f"degeneracy measure ND/Nc: {ND/band_density(Tp):.2e}")
print("no test failed")
```

Output:

```
sampling times t1, t2: 1.0, 4.0 ms
ln(t2/t1): 1.38629
tau at peak, formula: 2.1640 ms
tau at peak, direct search: 2.1640 ms
emission rate at peak: 462.10 1/s
exp(-t1/tau), exp(-t2/tau): 0.6300, 0.1575
peak height S/A: 0.4725
S/A at tau = 1, 2, 2.5, 4 ms: 0.3496, 0.4712, 0.4684, 0.4109
curvature of ln S in ln e: -0.8541
-- example: EL2 in n-GaAs, rough parameters --
activation energy E: 0.82 eV
apparent cross-section: 1.0e-13 cm2
effective mass: 0.067 m_e; permittivity: 12.9
doping, trap density: 1.0e+15, 2.0e+13 cm-3
barrier, reverse bias: 0.90, 5.0 V; area: 1.0 mm2
gamma: 2.182e+20 1/(cm2 s K2)
peak temperature: 416.85 K
E/kT at peak: 22.83; d ln e/dT: 0.05956 1/K
half-height temperatures: 392.7, 436.7 K
full width at half height: 43.9 K
second trap E: 0.35 eV; cross-section: 1.0e-15 cm2
second trap peak: 237.55 K, tau there 2.1640 ms
depletion width W: 2842 nm; edge layer: 913 nm
emitting zone x1 to x2, if true capture cross-section equals apparent: 60 to 1929 nm
capacitance: 40.19 pF; A/C: 0.00460
amplitude A: 185.1 fF; peak S: 87.4 fF
-- neglected effects --
amplitude drift d ln A/dT: 5.657e-04 1/K
ln(tau) shift by drift, first order: -1.112 %
ln(tau) shift by drift, direct: -1.109 %
peak temperature shift by drift: 0.186 K
ln(tau) shift by finite trap density, zone edges held fixed: -0.468 %
gate width: 0.2 ms; ln(tau) shift: -0.083 %
largest field: 0.0399 MV/cm
Poole-Frenkel lowering there: 0.0422 eV
peak temperature with lowering: 402.30 K, shift -14.54 K
zero-field tau at that peak: 5.30 ms
in-field tau at x1, x2: 1.59, 2.66 ms
peak S/A with lowering: 0.4691
tunnelling without lattice coupling, ln of rate gain at largest field: 0.0162
capture cross-section: 1.0e-15 cm2
capture time in filling pulse, neutral region: 18.8 ns
leakage: 1.84e-05 A/cm2; drift speed: 1.0e+07 cm/s
recapture rate from leakage: 6.10e-01 1/s
degeneracy measure ND/Nc: 1.40e-03
no test failed
```
